\section{A two-region cell for pipe diffusion in a tilt boundary}

A model metal line contains a symmetric low-angle tilt boundary: parallel edge dislocations with Burgers vectors of length $b$ normal to the boundary. Each grain is rotated by half the misorientation $\theta$, so a boundary length $L$ needs a total Burgers vector $2L\sin(\theta/2)$. The dislocation spacing is therefore
\begin{equation}
d=\frac{b}{2\sin(\theta/2)} .
\end{equation}

\subsection*{The cell and its solution}

The boundary is a slab of thickness $\delta=2a$ with impermeable faces. One period holds two regions: a pipe of width $w=\pi a/2$ and diffusivity $D_d$, and a lattice gap of width $d-w>0$ and diffusivity $D_L$. The pipe's cross-section is $\delta w=\pi a^2$, that of a circular pipe of radius $a$. The tracer concentration is continuous, without segregation, and the flux is steady.

Let the mean gradient have magnitude $G$ and make an angle $\phi$ with the tilt axis, within the boundary plane. Continuity of concentration gives both regions the axial gradient $G\cos\phi$. The transverse gradients $g_d$ and $g_L$ obey
\begin{equation}
D_d g_d=D_L g_L,\qquad \frac{w g_d+(d-w)g_L}{d}=G\sin\phi .
\end{equation}
Define $P(\phi)$ as $\delta$ times the mean flux density down the gradient, divided by $G$. Solving for $g_d$ and projecting the flux on the gradient direction gives
\begin{equation}
P(\phi)=P_\parallel\cos^2\phi+P_\perp\sin^2\phi ,
\end{equation}
\begin{equation}
P_\parallel=\frac{\delta\,[wD_d+(d-w)D_L]}{d},\qquad
P_\perp=\frac{\delta\, d}{w/D_d+(d-w)/D_L}.
\end{equation}

For $D_L/D_d\to0$ the axial term becomes the Turnbull--Hoffman result, and the gaps control the transverse one:
\begin{equation}
P_\parallel\to\pi a^2D_d\,\frac{2\sin(\theta/2)}{b},\qquad
P_\perp\to\frac{\delta D_L d}{d-w}.
\end{equation}

\subsection*{Activation energy}

Let $D_i=D_0\exp(-Q_i/k_BT)$ for $i=d,L$, with $D_0$ and all lengths independent of temperature. The apparent activation energy of $P_\parallel$ is
\begin{equation}
Q_\parallel=Q_d+r\,(Q_L-Q_d),\qquad r=\frac{(d-w)D_L}{wD_d+(d-w)D_L}.
\end{equation}
It becomes $Q_d$, independent of $\theta$, when $r\to0$.

\subsection*{Numbers}

The assumed parameters are $a=$ 0.5 nm, $b=$ 0.3 nm, $D_0=$ 0.1 cm$^2$/s, $Q_d=$ 1.2 eV and $Q_L=$ 2.0 eV. At 600 K the cell gives:

\begin{center}
\begin{tabular}{lcc}
$\theta$ (degrees) & 4 & 8 \\
$d$ (nm) & 4.30 & 2.15 \\
$P_\parallel$ (nm$^3$/s) & 152 & 304 \\
$P_\perp$ (nm$^3$/s) & 1.94 × 10⁻⁴ & 2.50 × 10⁻⁴ \\
$Q_\parallel-Q_d$ (eV) & 6.82 × 10⁻⁷ & 2.65 × 10⁻⁷
\end{tabular}
\end{center}

Doubling $\theta$ multiplies $P_\parallel$ by 1.999. At the smaller misorientation and $\phi=$ 60 degrees, $P=$ 38.0 nm$^3$/s.

\subsection*{Comparison with circular pipes}

Let circular pipes of radius $a$ replace the strips, with $d>2a$. An axial gradient is uniform over the cross-section, so the flux depends on the areas alone and $P_\parallel$ is unchanged. Mirror symmetry normal to the tilt axis removes the off-diagonal component of the in-plane transport tensor, so the angular law also survives.

The value of $P_\perp$ now belongs to the circular geometry, but it has a bound. Raising the diffusivity to infinity throughout a strip of width $2a$ around each pipe cannot lower $P_\perp$, by the variational principle for steady diffusion. Hence
\begin{equation}
P_\perp\le\frac{\delta D_L d}{d-2a}.
\end{equation}
The bound does not contain $D_d$: however fast the pipes are, the lattice gaps limit transport across them.